**Fine structure of a one-electron atom: three corrections and their sum**

The program tests the first-order shift \(-\frac{\alpha^2Z^4}{2n^3}\left[\frac{1}{j+1/2}-\frac{3}{4n}\right]\) in hartree, where \(Z\) is the nuclear charge, \(n\) the principal quantum number, \(j\) the total angular momentum and \(\alpha\) the fine-structure constant. It asserts the operator identity behind the spin-orbit and Darwin terms for a general potential and a general two-component function. It integrates the Schrödinger radial functions exactly, diagonalizes \(\mathbf L\cdot\mathbf S\), and asserts that the kinetic, spin-orbit and Darwin terms add up to the formula for 32 combinations of \(Z\), \(n\), \(l\) and \(j\). It also asserts agreement with numerical solutions of the radial Dirac equation at \(\alpha=1/1000\) for all states up to \(n=3\); the largest relative difference is \(5.3\times10^{-7}\). For \(Z=1\) the output shows equal shifts of \(2s_{1/2}\) and \(2p_{1/2}\), and a 2p interval of \(\alpha^2/32\) hartree, or 10.95 GHz. For \(Z=15\) the first-order interval is 2.292 eV and the Dirac interval 2.310 eV. The model has a fixed point nucleus and no radiative corrections.

## Verification by program

```python
"""Fine structure of a one-electron atom, first order in alpha^2.

Result under test (hartree atomic units, fixed point nucleus, g = 2):
    shift(n, j) = -alpha^2 Z^4/(2 n^3) * [1/(j+1/2) - 3/(4n)]
is the sum of the kinetic, spin-orbit and Darwin expectation values over
Schrodinger functions. Z: nuclear charge, n: principal quantum number,
l: orbital and j: total angular momentum, alpha: fine-structure constant.
Radial functions are polynomial(r)*exp(-decay*r), with decay = Z/n.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad

r = sp.symbols("r", positive=True)


def integral(poly, decay):
    """Exact integral of poly * exp(-2 decay r) * r^2 over r > 0."""
    total = sp.Integer(0)
    for term in sp.Add.make_args(sp.expand(poly * r**2)):
        coeff, power = term.as_coeff_exponent(r)
        assert power >= 0
        total += coeff * sp.factorial(power) / (2 * decay)**(power + 1)
    return total


def p_squared(poly, decay, l):
    """Polynomial factor of p^2 acting on the radial function, r > 0."""
    first = sp.diff(poly, r) - decay * poly
    second = sp.diff(first, r) - decay * first
    return sp.expand(-(second + 2 * first / r - l * (l + 1) * poly / r**2))


def radial_data(Z, n, l):
    """Averages computed by exact integration of the radial function."""
    decay = sp.Rational(Z, n)
    poly = sp.expand(r**l * sp.assoc_laguerre(n - l - 1, 2 * l + 1,
                                              2 * decay * r))
    norm = integral(poly**2, decay)
    p2 = p_squared(poly, decay, l)
    energy = -sp.Rational(Z**2, 2 * n**2)
    assert sp.expand(p2 / 2 - Z * poly / r - energy * poly) == 0
    data = {
        "inv1": integral(poly**2 / r, decay) / norm,
        "inv2": integral(poly**2 / r**2, decay) / norm,
        "inv3": (integral(poly**2 / r**3, decay) / norm
                 if l > 0 else sp.Integer(0)),
        "origin": poly.subs(r, 0)**2 / norm,
        "p4": integral(p2**2, decay) / norm,
        "p4_pointwise": integral(poly * p_squared(p2, decay, l),
                                 decay) / norm,
    }
    return data


def spin_matrices(s):
    m = s - np.arange(int(round(2 * s)) + 1)
    raising = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j,
            np.diag(m)]


def coupling(l):
    """Map 2j -> eigenvalue of L.S, from diagonalization."""
    orbital, spin = spin_matrices(l), spin_matrices(0.5)
    dim = 2 * l + 1
    ls = sum(np.kron(a, b) for a, b in zip(orbital, spin))
    total = [np.kron(a, np.eye(2)) + np.kron(np.eye(dim), b)
             for a, b in zip(orbital, spin)]
    j2 = sum(t @ t for t in total)
    values, vectors = np.linalg.eigh(ls)
    result = {}
    for value, v in zip(values, vectors.T):
        mean = np.vdot(v, j2 @ v).real
        assert np.allclose(j2 @ v, mean * v, atol=1e-10)
        result[int(round(np.sqrt(1 + 4 * mean) - 1))] = float(value)
    return result


def three_terms(Z, data, ls):
    """Kinetic, spin-orbit and Darwin shifts in units alpha^2 hartree."""
    return (-float(data["p4"]) / 8, Z * float(data["inv3"]) * ls / 2,
            Z * float(data["origin"]) / 8)


def formula(Z, n, twoj):
    return -Z**4 / (2 * n**3) * (2 / (twoj + 1) - 3 / (4 * n))


def dirac_energy(Z, alpha, n, kappa):
    """Radial Dirac energy without rest energy: power series and secant.

    The large component P must vanish at a distant radius.
    """
    alpha = mp.mpf(alpha)
    z = Z * alpha
    gamma = mp.sqrt(kappa**2 - z**2)
    radius = mp.mpf(30 * n) / Z

    def large_component(energy):
        p, q = mp.mpf(1), (gamma + kappa) / z
        total, power = p, mp.mpf(1)
        for k in range(1, 260):
            a, b = gamma + k + kappa, gamma + k - kappa
            source_p = (alpha * energy + 2 / alpha) * q
            source_q = -alpha * energy * p
            det = a * b + z**2
            p = (b * source_p + z * source_q) / det
            q = (a * source_q - z * source_p) / det
            power *= radius
            total += p * power
        return total

    e0 = -mp.mpf(Z)**2 / (2 * n**2)
    e1 = e0 * (1 + z**2 / 4)
    f0, f1 = large_component(e0), large_component(e1)
    for _ in range(40):
        step = -f1 * (e1 - e0) / (f1 - f0)
        e0, f0 = e1, f1
        e1 = e1 + step
        if abs(step) < mp.mpf(10)**(-25) * abs(e1):
            return e1
        f1 = large_component(e1)
    raise AssertionError("Dirac energy did not converge")


# Operator identity behind the spin-orbit and Darwin terms, for a
# general potential and a general two-component function.
xyz = sp.symbols("x y z", real=True)
V = sp.Function("V")(*xyz)
spinor = sp.Matrix([sp.Function("f")(*xyz), sp.Function("g")(*xyz)])
pauli = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]


def sigma_p(w):
    return sum((-sp.I * s * w.diff(c) for s, c in zip(pauli, xyz)),
               sp.zeros(2, 1))


def laplacian(w):
    return sum((w.diff(c, 2) for c in xyz[1:]), w.diff(xyz[0], 2))


left = (2 * sigma_p(V * sigma_p(spinor)) + laplacian(V * spinor)
        + V * laplacian(spinor))
right = laplacian(V) * spinor
for i in range(3):
    j, k = (i + 1) % 3, (i + 2) % 3
    cross = -sp.I * (V.diff(xyz[j]) * spinor.diff(xyz[k])
                     - V.diff(xyz[k]) * spinor.diff(xyz[j]))
    right += 2 * pauli[i] * cross
assert (left - right).applyfunc(lambda e: sp.expand(e.doit())) \
    == sp.zeros(2, 1)

# Averages, separate terms and their sum for all states up to n = 4.
half = sp.Rational(1, 2)
couplings = {l: coupling(l) for l in range(4)}
for l in range(4):
    expected = {2 * l + 1: l / 2}
    if l > 0:
        expected[2 * l - 1] = -(l + 1) / 2
    assert set(expected) == set(couplings[l])
    assert all(abs(expected[t] - couplings[l][t]) < 1e-10
               for t in expected)

largest_error = 0.0
states_tested = 0
for Z in (1, 3):
    for n in range(1, 5):
        for l in range(n):
            d = radial_data(Z, n, l)
            assert d["inv1"] == sp.Rational(Z, n**2)
            assert d["inv2"] == Z**2 / (n**3 * (l + half))
            if l > 0:
                assert d["inv3"] == Z**3 / (n**3 * l * (l + half) * (l + 1))
                assert d["origin"] == 0
            else:
                assert d["origin"] == sp.Rational(4 * Z**3, n**3)
            kinetic = -Z**4 / (2 * sp.Integer(n)**3) * (
                1 / (l + half) - sp.Rational(3, 4 * n))
            assert -d["p4"] / 8 == kinetic
            # The delta term missed by pointwise differentiation.
            assert d["p4"] - d["p4_pointwise"] == 2 * Z * d["origin"]
            for twoj, ls in couplings[l].items():
                total = sum(three_terms(Z, d, ls))
                error = abs(total / formula(Z, n, twoj) - 1)
                largest_error = max(largest_error, error)
                states_tested += 1
assert largest_error < 1e-10

# Momentum-space value of <p^4> for 1s, Z = 1.


def momentum_1s(p):
    return (1 / (1 - 1j * p)**2).imag / p


p4_momentum = (quad(lambda p: p**6 * momentum_1s(p)**2, 0, np.inf)[0]
               / quad(lambda p: p**2 * momentum_1s(p)**2, 0, np.inf)[0])
ground = radial_data(1, 1, 0)
assert abs(p4_momentum - float(ground["p4"])) < 1e-5

# Dirac equation at small alpha: its alpha^2 shift must be the formula.
mp.mp.dps = 40
small_alpha = mp.mpf(1) / 1000
dirac_error = 0.0
for n in range(1, 4):
    for kappa in [k for k in range(-n, n) if k != 0]:
        shift = (dirac_energy(1, small_alpha, n, kappa)
                 + mp.mpf(1) / (2 * n**2)) / small_alpha**2
        twoj = 2 * abs(kappa) - 1
        dirac_error = max(dirac_error,
                          abs(float(shift) / formula(1, n, twoj) - 1))
assert dirac_error < 1e-5   # next order is of relative size alpha^2

# Worked example: n = 2 shell.
alpha = constants.fine_structure
to_GHz = constants.value("hartree-hertz relationship") / 1e9
to_eV = constants.value("hartree-electron volt relationship")
print(f"fine-structure constant alpha: {alpha:.9f}")
print(f"1 hartree / h: {to_GHz:.6e} GHz")
print(f"alpha^2 hartree / h: {alpha**2 * to_GHz:.3f} GHz")
print(f"states (Z,n,l,j) compared with the formula: {states_tested}")
print(f"largest relative error, sum of terms: {largest_error:.1e}")
print(f"largest relative error, Dirac at alpha=1/1000: {dirac_error:.1e}")
print(f"1s Z=1 <p^4>, norm of p^2 psi: {float(ground['p4']):.4f} a.u.")
print(f"1s Z=1 <p^4>, momentum space: {p4_momentum:.4f} a.u.")
print("1s Z=1 <p^4>, pointwise (wrong): "
      f"{float(ground['p4_pointwise']):.4f} a.u.")

sums = {}
for name, l, twoj in (("2s1/2", 0, 1), ("2p1/2", 1, 1), ("2p3/2", 1, 3)):
    d = radial_data(1, 2, l)
    parts = three_terms(1, d, couplings[l][twoj])
    scaled = [part * alpha**2 * to_GHz for part in parts]
    sums[name] = sum(parts)
    for label, value in zip(("kinetic", "spin-orbit", "Darwin"), scaled):
        print(f"{name} {label}: {value:.3f} GHz")
    print(f"{name} sum: {sum(scaled):.3f} GHz")
    print(f"{name} sum / alpha^2: {sums[name]:.7f} hartree")
assert abs(sums["2s1/2"] - sums["2p1/2"]) < 1e-12

interval = sums["2p3/2"] - sums["2p1/2"]
assert abs(interval - 1 / 32) < 1e-12
print(f"2p <1/r^3>, Z=1: {float(radial_data(1, 2, 1)['inv3']):.6f} a.u.")
print(f"2p interval / alpha^2: {interval:.6f} hartree")
print(f"2p interval, Z=1: {interval * alpha**2:.5e} hartree")
print(f"2p interval, Z=1: {interval * alpha**2 * to_GHz:.4f} GHz")
print(f"2p interval, Z=1: {interval * alpha**2 * to_eV * 1e6:.3f} micro-eV")
assert abs(interval * alpha**2 * to_GHz - 10.95) < 0.005

deviation = {}
dirac_interval = {}
first_order = {}
for Z in (1, 15):
    data = radial_data(Z, 2, 1)
    upper = sum(three_terms(Z, data, couplings[1][3]))
    lower = sum(three_terms(Z, data, couplings[1][1]))
    first_order[Z] = (upper - lower) * alpha**2
    dirac_interval[Z] = float(dirac_energy(Z, alpha, 2, -2)
                              - dirac_energy(Z, alpha, 2, 1))
    deviation[Z] = dirac_interval[Z] / first_order[Z] - 1
assert abs(first_order[15] / first_order[1] / 15**4 - 1) < 1e-9
assert 0 < deviation[1] < 1e-4
# Quadratic growth with Z, up to the following order in (Z alpha)^2.
assert abs(deviation[15] / deviation[1] / 15**2 - 1) < 0.05
print(f"2p interval, Z=1, Dirac: {dirac_interval[1] * to_GHz:.4f} GHz")
print(f"relative excess of Dirac, Z=1: {deviation[1]:.3e}")
print(f"Z^4 for phosphorus ion, Z=15: {15**4}")
print(f"(Z alpha)^2, Z=15: {(15 * alpha)**2:.5f}")
print(f"2p interval, Z=15, first order: {first_order[15] * to_eV:.4f} eV")
print(f"2p interval, Z=15, Dirac: {dirac_interval[15] * to_eV:.4f} eV")
print(f"relative excess of Dirac, Z=15: {deviation[15]:.3e}")
print(f"ratio of relative excesses, Z=15 to Z=1: "
      f"{deviation[15] / deviation[1]:.1f}")
print("no test failed")
```

Running it gives:

```
fine-structure constant alpha: 0.007297353
1 hartree / h: 6.579684e+06 GHz
alpha^2 hartree / h: 350.377 GHz
states (Z,n,l,j) compared with the formula: 32
largest relative error, sum of terms: 4.4e-16
largest relative error, Dirac at alpha=1/1000: 5.3e-07
1s Z=1 <p^4>, norm of p^2 psi: 5.0000 a.u.
1s Z=1 <p^4>, momentum space: 5.0000 a.u.
1s Z=1 <p^4>, pointwise (wrong): -3.0000 a.u.
2s1/2 kinetic: -35.585 GHz
2s1/2 spin-orbit: 0.000 GHz
2s1/2 Darwin: 21.899 GHz
2s1/2 sum: -13.687 GHz
2s1/2 sum / alpha^2: -0.0390625 hartree
2p1/2 kinetic: -6.387 GHz
2p1/2 spin-orbit: -7.300 GHz
2p1/2 Darwin: 0.000 GHz
2p1/2 sum: -13.687 GHz
2p1/2 sum / alpha^2: -0.0390625 hartree
2p3/2 kinetic: -6.387 GHz
2p3/2 spin-orbit: 3.650 GHz
2p3/2 Darwin: 0.000 GHz
2p3/2 sum: -2.737 GHz
2p3/2 sum / alpha^2: -0.0078125 hartree
2p <1/r^3>, Z=1: 0.041667 a.u.
2p interval / alpha^2: 0.031250 hartree
2p interval, Z=1: 1.66410e-06 hartree
2p interval, Z=1: 10.9493 GHz
2p interval, Z=1: 45.283 micro-eV
2p interval, Z=1, Dirac: 10.9496 GHz
relative excess of Dirac, Z=1: 3.328e-05
Z^4 for phosphorus ion, Z=15: 50625
(Z alpha)^2, Z=15: 0.01198
2p interval, Z=15, first order: 2.2924 eV
2p interval, Z=15, Dirac: 2.3097 eV
relative excess of Dirac, Z=15: 7.548e-03
ratio of relative excesses, Z=15 to Z=1: 226.8
no test failed
```
